# Lowering the HfO2 vacancy energy with hafnium or silicon

## Question

A gate dielectric of HfO$_2$ can exchange oxygen with its surroundings. We compare three surroundings: oxygen gas, hafnium metal, and silicon. The vacancy is neutral, and the host crystal and the vacancy site are the same in all three cases.

Formation enthalpies $h$ are per formula unit, from the solid elements and O$_2$ gas, and are negative for a bound compound. The values are rough:

- $h(\mathrm{HfO_2})=-12.0$ eV
- $h(\mathrm{SiO_2})=-9.4$ eV
- $h(\mathrm{HfSi_2})=-2.0$ eV
- HfO$_2$ + SiO$_2$ → HfSiO$_4$: $-0.2$ eV

In parts (a) to (d) entropy is ignored, so that enthalpies serve as chemical potentials.

**(a)** Write the vacancy formation energy in terms of the oxygen chemical potential $\mu_\mathrm{O}$. Show which quantities cancel when two surroundings are compared.

**(b)** Find how far equilibrium with Hf metal lowers the formation energy relative to oxygen gas.

**(c)** Do the same for silicon, and say what must be present for the question to have one answer.

**(d)** Decide whether HfO$_2$ can coexist with silicon for the given data. Find the range of answers when silicon carries no SiO$_2$, and the effect of HfSiO$_4$.

**(e)** The reference is now oxygen gas at 1300 K, first at 1 bar and then at 1 mTorr. Derive the new lowerings. Take the O$_2$ molecule to have a bond length of 0.12 nm, a vibration of 1600 cm$^{-1}$ and a threefold spin degeneracy (rough molecular data). Oxide minus metal entropy is roughly 20 J/(mol K) per formula unit for both oxides.

**(f)** Estimate the smaller effects left out, and relate the results to a real gate stack.

## Model answers

### (a) The formation energy and its reservoir

Removing an oxygen atom does not destroy it: the atom enters a reservoir. The process is

$$\text{host}\;\longrightarrow\;\text{host with one vacancy}+\text{O in the reservoir}.$$

The energy after the process minus the energy before it is

$$E_f=E_\text{defect}+\mu_\mathrm{O}-E_\text{host}.$$

Here $\mu_\mathrm{O}$ is the energy gained by the reservoir when it receives one O atom. It enters with a plus sign because the atom is added there. A reservoir that binds oxygen strongly has a low $\mu_\mathrm{O}$ and makes vacancies cheap.

For a surrounding $R$, define the lowering relative to gas as

$$L_R=E_f(\text{gas})-E_f(R).$$

Substituting the formation energy twice gives

$$L_R=\left[E_\text{defect}+\mu_\mathrm{O}(\text{gas})-E_\text{host}\right]-\left[E_\text{defect}+\mu_\mathrm{O}(R)-E_\text{host}\right]=\mu_\mathrm{O}(\text{gas})-\mu_\mathrm{O}(R).$$

Both crystal energies cancel. The lowering is therefore a property of the reservoirs and can be found without a defect calculation. A vacancy of charge $q$ adds $q$ times the electron chemical potential to both brackets, so the same result holds for it if the Fermi level is held fixed.

### (b) Hafnium metal

A gas molecule holds two atoms, so $\mu_\mathrm{O}(\text{gas})=\tfrac12\mu(\mathrm{O_2})$. We measure oxygen from this value:

$$\Delta\mu_\mathrm{O}=\mu_\mathrm{O}-\tfrac12\mu(\mathrm{O_2}),\qquad L_R=-\Delta\mu_\mathrm{O}(R).$$

We measure $\mu_\mathrm{Hf}$ from pure Hf metal in the same way and call the difference $\Delta\mu_\mathrm{Hf}$. When HfO$_2$ is in equilibrium with its surroundings, taking one formula unit apart into the reservoirs costs nothing:

$$\Delta\mu_\mathrm{Hf}+2\Delta\mu_\mathrm{O}=h(\mathrm{HfO_2}).$$

If pure Hf metal is present, $\Delta\mu_\mathrm{Hf}=0$. Hence

$$\Delta\mu_\mathrm{O}=\tfrac12h(\mathrm{HfO_2}),\qquad L_\mathrm{Hf}=-\tfrac12h(\mathrm{HfO_2})=\frac{12.0}{2}\ \text{eV}=6.0\ \text{eV}.$$

This is 579 kJ per mole of O. The factor one half appears because the formation enthalpy is shared by two oxygen atoms, while a vacancy releases one.

The same number follows from a reaction. The released atom oxidizes half a Hf atom, $\tfrac12\mathrm{Hf}+\mathrm{O}\to\tfrac12\mathrm{HfO_2}$, instead of forming half an O$_2$ molecule.

The result also constrains the vacancy itself. If $E_f$ were negative beside Hf metal, vacancies would form spontaneously and nearly stoichiometric HfO$_2$ would not be stable there. For such a host to be stable at low temperature, its vacancy energy relative to oxygen gas must exceed $L_\mathrm{Hf}$.

### (c) Silicon with its oxide

Silicon alone does not fix $\mu_\mathrm{O}$, because pure silicon contains no oxygen. If Si and SiO$_2$ are both present, the exchange between them does fix it:

$$\Delta\mu_\mathrm{Si}+2\Delta\mu_\mathrm{O}=h(\mathrm{SiO_2}),\qquad \Delta\mu_\mathrm{Si}=0.$$

Therefore

$$L_\mathrm{Si}=-\tfrac12h(\mathrm{SiO_2})=\frac{9.4}{2}\ \text{eV}=4.7\ \text{eV},$$

or 453 kJ per mole of O. The host is still HfO$_2$, but its own formation enthalpy does not enter, because the released atom ends in SiO$_2$.

The extra lowering by hafnium is

$$L_\mathrm{Hf}-L_\mathrm{Si}=\frac{h(\mathrm{SiO_2})-h(\mathrm{HfO_2})}{2}=\frac{-9.4+12.0}{2}\ \text{eV}=1.3\ \text{eV}.$$

Hafnium binds oxygen more strongly than silicon does, so it is the more reducing contact.

### (d) Is the silicon contact an equilibrium?

**Stability.** Silicon could take the oxygen and bind the hafnium as a silicide:

$$\mathrm{HfO_2}+3\,\mathrm{Si}\longrightarrow\mathrm{HfSi_2}+\mathrm{SiO_2}.$$

One silicon atom goes into the oxide and two go into the silicide. The reaction enthalpy is

$$h(\mathrm{HfSi_2})+h(\mathrm{SiO_2})-h(\mathrm{HfO_2})=-2.0-9.4+12.0=+0.6\ \text{eV}.$$

It is positive, so HfO$_2$ survives for the given data. The margin is small. Rounding $h(\mathrm{HfO_2})$ to the nearest whole eV can change it by 0.5 eV, which alone does not reverse its sign. Together with an error of similar size in $h(\mathrm{HfSi_2})$, it could. The rough data do not settle the stability of the real contact.

**Silicon without SiO$_2$.** Keep pure Si, so that $\Delta\mu_\mathrm{Si}=0$, and keep HfO$_2$ in equilibrium. SiO$_2$ does not form if its constituents are no more costly in the reservoirs than in the compound:

$$2\Delta\mu_\mathrm{O}\le h(\mathrm{SiO_2})\quad\Rightarrow\quad\Delta\mu_\mathrm{O}\le-4.7\ \text{eV}.$$

HfSi$_2$ does not form if $\Delta\mu_\mathrm{Hf}\le h(\mathrm{HfSi_2})$. The HfO$_2$ equilibrium gives $\Delta\mu_\mathrm{Hf}=h(\mathrm{HfO_2})-2\Delta\mu_\mathrm{O}$. Inserting this,

$$h(\mathrm{HfO_2})-2\Delta\mu_\mathrm{O}\le h(\mathrm{HfSi_2})\quad\Rightarrow\quad\Delta\mu_\mathrm{O}\ge\frac{h(\mathrm{HfO_2})-h(\mathrm{HfSi_2})}{2}=\frac{-12.0+2.0}{2}\ \text{eV}=-5.0\ \text{eV}.$$

The lowering therefore lies between 4.7 and 5.0 eV. The width of this window, 0.3 eV, is half the reaction enthalpy of 0.6 eV. If that enthalpy fell to zero, the window would close and HfO$_2$ would be on the point of decomposing.

**Silicate.** If HfSiO$_4$ forms, HfO$_2$ and SiO$_2$ in contact are only metastable. With HfO$_2$ and Si in excess, the equilibrium of HfSiO$_4$ reads

$$\Delta\mu_\mathrm{Hf}+\Delta\mu_\mathrm{Si}+4\Delta\mu_\mathrm{O}=h(\mathrm{HfO_2})+h(\mathrm{SiO_2})-0.2\ \text{eV}.$$

Subtracting $\Delta\mu_\mathrm{Hf}+2\Delta\mu_\mathrm{O}=h(\mathrm{HfO_2})$ and setting $\Delta\mu_\mathrm{Si}=0$ leaves

$$2\Delta\mu_\mathrm{O}=(-9.4-0.2)\ \text{eV},\qquad L=4.8\ \text{eV}.$$

The silicate shifts the silicon result by 0.1 eV. It also narrows the range for silicon without SiO$_2$ to 4.8–5.0 eV, and it opens a cheaper route to the silicide:

$$2\,\mathrm{HfO_2}+3\,\mathrm{Si}\longrightarrow\mathrm{HfSi_2}+\mathrm{HfSiO_4},\qquad +0.6-0.2=+0.4\ \text{eV}.$$

HfO$_2$ still survives for the given data, but the rounding of $h(\mathrm{HfO_2})$ alone could now reverse the sign.

**A test without assumed coexistence.** Put 10 Hf, 40 Si and 26 O atoms in a closed box. Let the energy be minimized over all amounts of Hf, Si, O$_2$, HfO$_2$, SiO$_2$ and HfSi$_2$, leaving out the silicate. The minimum contains 10 units of HfO$_2$, which use 20 O atoms. The remaining 6 O atoms form 3 units of SiO$_2$. One more O atom forms another half unit of SiO$_2$ and changes the energy by $-4.7$ eV.

A box of 10 Hf and 10 O atoms gives $-6.0$ eV for the added atom, while a box with excess O$_2$ gives zero. The differences reproduce $L_\mathrm{Si}$ and $L_\mathrm{Hf}$. As a control, setting $h(\mathrm{HfSi_2})=-4.0$ eV makes the silicide reaction favourable, and no HfO$_2$ remains in the silicon box.

### (e) Hot oxygen as the reference

**Entropy of the gas.** For an ideal gas of molecules of mass $m$, the chemical potential is

$$\mu(\mathrm{O_2})=-kT\ln\left[\left(\frac{2\pi mkT}{h_P^2}\right)^{3/2}\frac{kT}{p}\,q_\text{rot}\,q_\text{vib}\,3\right],$$

with $h_P$ Planck's constant and energies measured from the vibrational ground state. The factor 3 counts the spin states.

For $^{16}$O$_2$ only odd rotational levels occur. At room temperature their sum is close to half the classical integral, $q_\text{rot}=T/(2\theta)$, where $\theta=\hbar^2/(2Ik)$, $I=mr^2/4$ and $r$ is the bond length. The vibration gives $q_\text{vib}=1/(1-e^{-x})$, where $x$ is the vibrational quantum divided by $kT$.

The entropy is $S=-(\partial\mu/\partial T)_p$. Apart from the vibration, the bracket varies as $T^{3/2}\cdot T\cdot T=T^{7/2}$, so differentiating the logarithm adds $\tfrac72k$:

$$\frac{S_\text{gas}}{k}=\ln\left[\left(\frac{2\pi mkT}{h_P^2}\right)^{3/2}\frac{kT}{p}\,\frac{3T}{2\theta}\right]+\frac72+\frac{x}{e^x-1}-\ln(1-e^{-x}).$$

At 298.15 K and $p_0=1$ bar this gives 205.0 J/(mol K). The last digit depends on the rough data: a bond length of 0.1208 nm raises the value by 0.1 J/(mol K), which moves the lowerings below by less than 0.001 eV. Numerical differentiation of $\mu$ with the explicit sum over odd levels agrees to within 0.02 J/(mol K).

**Lowering at 1 bar.** At finite temperature, free energies replace enthalpies in the equilibrium conditions, and $L=-\tfrac12\Delta G_f$. The oxidation M + O$_2$ → MO$_2$ gains the solid entropy difference $\Delta S_\text{solid}$ and loses the gas entropy:

$$\Delta G_f=h-T(\Delta S_\text{solid}-S_\text{gas}).$$

Multiplying by $-\tfrac12$,

$$L(T,p_0)=\frac{|h|}{2}-\frac{T(S_\text{gas}-\Delta S_\text{solid})}{2}.$$

The enthalpy and entropy of reaction are held at their room-temperature values. The second term is

$$\frac{1300\times(205.0-20)}{2}\ \text{J/mol}=120\ \text{kJ/mol}=1.25\ \text{eV}.$$

Thus, with rounding to one decimal only at the end,

$$L_\mathrm{Hf}=6.00-1.25=4.75\ \text{eV},\qquad L_\mathrm{Si}=4.70-1.25=3.45\ \text{eV},$$

or about 4.8 and 3.5 eV. Hot gas has a low chemical potential because a released molecule gains much entropy. Vacancy formation in the gas has itself become easier, and less advantage is left to the metal.

**Low pressure.** At constant temperature $d\mu(\mathrm{O_2})=v\,dp$, with volume per molecule $v=kT/p$. Integrating from $p_0$ to $p$ gives $kT\ln(p/p_0)$ per molecule, hence half of this per atom. The volume term of the solids is neglected, so

$$L(T,p)=L(T,p_0)+\frac{kT}{2}\ln\frac{p}{p_0}.$$

At 1 mTorr the last term is $-0.76$ eV. The lowerings become 4.0 eV for Hf and 2.7 eV for Si with SiO$_2$.

The difference between them is still 1.3 eV. The gas terms cancel from it, and the solid entropies cancel because they were taken equal for both oxides.

**Limit of zero lowering.** Setting $L(T,p)=0$ gives

$$\ln\frac{p_\text{eq}}{p_0}=-\frac{2L(T,p_0)}{kT}.$$

At this O$_2$ partial pressure the gas is in equilibrium with the metal and its oxide. Below it, the gas is the more reducing surrounding and $L$ is negative. At 1300 K the values are about $10^{-27}$ bar for Si and $10^{-37}$ bar for Hf. They lie far below any vacuum, and there the oxygen in the gas is mostly atomic, so $p_\text{eq}$ is a measure of $\mu_\mathrm{O}$ and not a total gas pressure.

### (f) Smaller effects and the real stack

**Heat capacity.** Oxidation adds two atoms to the solid and removes one gas molecule. Classical lattice atoms contribute $3k$ each, and a rigid diatomic gas contributes $\tfrac72k$ at constant pressure. Thus $\Delta C_p=(6-3.5)k=2.5k$. From $T_0=298.15$ K to $T$, the reaction enthalpy changes by $\Delta C_p(T-T_0)$ and the reaction entropy by $\Delta C_p\ln(T/T_0)$. Hence

$$\delta L=-\tfrac12\,\delta(\Delta G_f)=\frac{\Delta C_p}{2}\left[T\ln\frac{T}{T_0}-(T-T_0)\right]=0.10\ \text{eV}$$

at 1300 K. This classical estimate raises both lowerings, but it is probably too large. The vibrations of the oxides are not fully classical near room temperature, and the O$_2$ vibration, left out here, is partly excited at 1300 K. Both effects reduce $\Delta C_p$. Tabulated heat capacities give about 0.02 eV for Si and 0.05 eV for Hf; for Si, $\Delta C_p$ is even slightly negative at room temperature.

**Zero of energy.** If the gas reference is taken at 0 K instead of room temperature, its heat content matters. Per molecule this is close to $\tfrac72kT_0$, hence $\tfrac74kT_0=0.045$ eV per O atom. The heat contents of the solids are not included in this estimate.

**Oxygen dissolved in hafnium.** Hafnium in equilibrium with HfO$_2$ is not pure. Take a rough atomic fraction of 0.20 oxygen, with one interstitial site per Hf atom. The filled fraction is $f=N_\mathrm{O}/N_\mathrm{Hf}=0.20/0.80=0.25$. In a mean-field model at $T=1300$ K with a chosen repulsion $w=1.0$ eV,

$$F=\frac{wN_\mathrm{O}^2}{2N_\mathrm{Hf}}+kT\left[N_\mathrm{O}\ln f+(N_\mathrm{Hf}-N_\mathrm{O})\ln(1-f)\right].$$

A binding energy proportional to $N_\mathrm{O}$ alone would not affect the next step. Differentiate with respect to $N_\mathrm{Hf}$ at fixed $N_\mathrm{O}$, using $\partial f/\partial N_\mathrm{Hf}=-f/N_\mathrm{Hf}$. The two terms in the bracket give $-f$ and $\ln(1-f)+f$, so

$$\Delta\mu_\mathrm{Hf}=-\frac{wf^2}{2}+kT\ln(1-f)=-0.031-0.032=-0.063\ \text{eV}.$$

Since $L=-\tfrac12[h(\mathrm{HfO_2})-\Delta\mu_\mathrm{Hf}]$, the lowering falls by about 0.03 eV. This size belongs to the chosen model: the same formula gives 0.02 eV for $w=0$ and 0.09 eV for $w=5$ eV. Ordering of the dissolved oxygen is left out.

**Input data.** Half a unit in the last retained digit of the rough enthalpies, taken as whole eV for HfO$_2$ and tenths for SiO$_2$, means $\pm0.25$ eV in $L_\mathrm{Hf}$ and $\pm0.025$ eV in $L_\mathrm{Si}$. The difference of 1.3 eV is therefore uncertain by almost 0.3 eV from rounding alone.

**A real gate stack.** A transistor stack typically has HfO$_2$ a few nanometres thick on a thinner SiO$_2$-like layer over silicon, so the Si with SiO$_2$ case is the closer description of its lower side. The gate electrode is often a nitride such as TiN rather than Hf metal, and the Hf result should not be assigned to it. An anneal near 1300 K is severe but within the range of high-temperature processing. The stability test of part (d) includes solid products only. With a formation enthalpy of gaseous SiO near $-1.0$ eV, the SiO pressure at 1300 K is roughly $10^{-5}$ bar over Si with SiO$_2$ and $10^{-6}$ bar over HfO$_2$, Si and HfSi$_2$. Both are at or above 1 mTorr, so in a low-pressure anneal where SiO can escape, the oxides on silicon can be consumed. Full equilibrium is an assumption that may fail: oxygen must cross the layers during a short anneal. If one side of the film were in local equilibrium with oxygen at 1 bar and the other with Si and SiO$_2$, the vacancy formation energy would vary by about 3.5 eV across the film at 1300 K. A single value of $L$ would then not describe the whole dielectric. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
INPUTS (rough values)
Formation enthalpy HfO2: -12.0 eV per formula unit
Formation enthalpy SiO2: -9.4 eV per formula unit
Formation enthalpy HfSi2: -2.0 eV per formula unit
HfSiO4 from the two oxides: -0.2 eV
MAIN RESULTS (enthalpies only)
Lowering, Hf metal: 6.00 eV
Lowering, Hf metal: 579 kJ per mol O
Lowering, Si with SiO2: 4.70 eV
Lowering, Si with SiO2: 453 kJ per mol O
Extra lowering of Hf over Si: 1.30 eV
CLOSED-BOX CHECK
Box lowering, Hf: 6.00 eV
Box lowering, Si with SiO2: 4.70 eV
HfO2 units left in silicon box: 10.0 units
Control silicide enthalpy: -4.0 eV
HfO2 units left in control: 0.0 units
SILICON CONTACT
Cost of HfO2 + 3Si -> HfSi2 + SiO2: 0.60 eV
Lowering, Si with HfSi2, no SiO2: 5.00 eV
Lowering, Si with HfSiO4: 4.80 eV
HOT OXYGEN
Room temperature: 298.15 K
Anneal temperature: 1300 K
O2 bond length (rough): 0.12 nm
O2 vibration (rough): 1600 1/cm
O2 entropy, room temperature, 1 bar: 205.0 J/(mol K)
Solid entropy change (rough): 20 J/(mol K)
Entropy reduces lowering by: 1.25 eV
Hf lowering at anneal, O2 at 1 bar: 4.75 eV
Si lowering at anneal, O2 at 1 bar: 3.45 eV
Low oxygen pressure: 1.0 mTorr
Low pressure reduces lowering by: 0.76 eV
Hf lowering at anneal, low pressure: 4.00 eV
Si lowering at anneal, low pressure: 2.70 eV
SMALLER NEGLECTED EFFECTS
Heat-capacity change raises lowering by: 0.10 eV
O2 heat content from 0 K, per O: 0.045 eV
Oxygen atomic fraction in Hf (rough): 0.20 (no unit)
Filled interstitial fraction: 0.25 (no unit)
Chosen O-O repulsion parameter: 1.0 eV
Hf chemical potential shift: -0.063 eV
Change of Hf lowering by dissolved O: -0.032 eV
Input rounding, Hf lowering, +/-: 0.25 eV
Input rounding, Si lowering, +/-: 0.025 eV
```
